# Endpoint Signals from Reactant Density When an Etched Film Clears: a numerical check

```python
"""
Result under test: in a well-mixed plasma reactor with fixed atom generation G
and linear other losses L*n, clearing a film to an inert underlayer raises the
steady atom density n by the factor 1 + R, where
R = (film consumption) / (other losses), both taken before clearing.
For film consumption K*n with K = f*K_full the signal R is proportional to f.

Symbols: G atoms/s; L, K, K_full conductances in m^3/s; f open wafer fraction;
V reactor volume; loss probability = chance that an atom striking a surface
is lost there. Example: SnO2 + 8 H -> SnH4 + 2 H2O, rough typical parameters.
Internal quantities are SI, apart from the feed in sccm and the scaled
variables of the time integrations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve

# ---- rough typical inputs ----
temperature = 400.0
pressure = 0.020 * const.torr
flow_sccm = 500.0
chamber_radius, chamber_height, wafer_radius = 0.25, 0.15, 0.15
wall_prob, film_prob = 0.005, 0.02
generation = 5e19
formula_density = 2.8e28          # SnO2 formula units per m^3
atoms_per_formula = 8
film_thickness, spread = 50e-9, 0.05
collision_diameter = 0.25e-9      # H with H2, hard spheres

# ---- derived quantities ----
kT = const.k * temperature
mass_H = 1.008 * const.atomic_mass
mean_speed = np.sqrt(8 * kT / (np.pi * mass_H))
gas_density = pressure / kT
loschmidt = const.value('Loschmidt constant (273.15 K, 101.325 kPa)')
feed = flow_sccm * 1e-6 / 60 * loschmidt
pump = feed / gas_density
volume = np.pi * chamber_radius**2 * chamber_height
wafer_area = np.pi * wafer_radius**2
wall_area = (2 * np.pi * chamber_radius * (chamber_radius + chamber_height)
             - wafer_area)
K_wall = mean_speed / 4 * wall_prob * wall_area
L = K_wall + pump
K_full = mean_speed / 4 * film_prob * wafer_area
reduced_mass = mass_H * 2 / 3
diffusivity = (3 / (8 * gas_density * collision_diameter**2)
               * np.sqrt(kT / (2 * np.pi * reduced_mass)))


def diffusion_reactor(D, wafer_prob, cells=50, kinetic=False):
    """Mean density and wafer loss from steady diffusion in a cylinder.

    Uniform source and pump sink; every surface absorbs with its own
    probability. kinetic=True adds the 1/(1 - prob/2) wall correction.
    """
    step = chamber_radius / cells
    layers = int(round(chamber_height / step))
    faces = np.arange(cells + 1) * step
    ring = np.pi * np.diff(faces**2)
    matrix = lil_matrix((cells * layers, cells * layers))
    source = np.zeros(cells * layers)
    wafer_links = np.zeros(cells * layers)

    def surface_link(prob, area):
        if prob == 0:
            return 0.0
        speed = mean_speed / 4 * prob
        if kinetic:
            speed /= 1 - prob / 2
        return area / (1 / speed + step / (2 * D))

    for i in range(cells):
        over_wafer = (i + 0.5) * step < wafer_radius
        for j in range(layers):
            here = i * layers + j
            cell_volume = ring[i] * step
            source[here] = generation * cell_volume / volume
            matrix[here, here] += pump * cell_volume / volume
            if j + 1 < layers:
                link, other = D * ring[i] / step, here + 1
                matrix[here, here] += link
                matrix[other, other] += link
                matrix[here, other] -= link
                matrix[other, here] -= link
            else:
                matrix[here, here] += surface_link(wall_prob, ring[i])
            side_area = 2 * np.pi * faces[i + 1] * step
            if i + 1 < cells:
                link, other = D * side_area / step, here + layers
                matrix[here, here] += link
                matrix[other, other] += link
                matrix[here, other] -= link
                matrix[other, here] -= link
            else:
                matrix[here, here] += surface_link(wall_prob, side_area)
            if j == 0:
                prob = wafer_prob if over_wafer else wall_prob
                link = surface_link(prob, ring[i])
                matrix[here, here] += link
                if over_wafer:
                    wafer_links[here] = link
    density = spsolve(matrix.tocsc(), source)
    mean = density @ source / generation
    return mean, wafer_links @ density


# ---- well-mixed law as the fast limit of the diffusion problem ----
fractions = (1.0, 0.1, 0.01)
fast = 1e5
cleared_fast, _ = diffusion_reactor(fast, 0.0)
for f in fractions:
    filmed, consumed = diffusion_reactor(fast, f * film_prob)
    R = f * K_full / L
    assert abs((cleared_fast / filmed - 1) / R - 1) < 2e-3
    assert abs(consumed / generation / (R / (1 + R)) - 1) < 2e-3

# ---- mask and underlayer that recombine atoms like the chamber wall ----
oxide_prob = wall_prob


def recombining_signal(f):
    mask = mean_speed / 4 * oxide_prob * wafer_area * (1 - f)
    under = mean_speed / 4 * oxide_prob * wafer_area * f
    return (f * K_full - under) / (L + mask + under)


for f in (1.0, 0.1):
    before, _ = diffusion_reactor(fast, f * film_prob + (1 - f) * oxide_prob)
    after, _ = diffusion_reactor(fast, oxide_prob)
    assert abs((after / before - 1) / recombining_signal(f) - 1) < 2e-3

# ---- saturating film law, and other losses with a second-order part ----
for saturation in (0.1, 1.0, 10.0):
    def film_law(x):
        return 2.0 * x / (1 + x / saturation)
    x_before = brentq(lambda x: 3 - x - film_law(x), 0, 10)
    x_after = brentq(lambda x: 3 - x, 0, 10)
    assert abs(x_after / x_before - 1 - film_law(x_before) / x_before) < 1e-9
for linear, quadratic in ((0.0, 1.0), (0.5, 1.0), (1.0, 0.2)):
    def other_loss(x):
        return linear * x + quadratic * x * x
    x_before = brentq(lambda x: 3 - other_loss(x) - 0.8 * x, 0, 10)
    x_after = brentq(lambda x: 3 - other_loss(x), 0, 10)
    R_here = 0.8 * x_before / other_loss(x_before)
    rise = x_after / x_before
    assert np.sqrt(1 + R_here) - 1e-9 <= rise < 1 + R_here
    if linear == 0:
        assert abs(rise - np.sqrt(1 + R_here)) < 1e-9

# ---- time-dependent etching: uneven thickness, etch rate uniform over wafer ----
rate_per_density = (film_prob * mean_speed / 4
                    / (atoms_per_formula * formula_density))
thinnest = film_thickness * (1 - spread)
thickest = film_thickness * (1 + spread)


def clearing_run(f):
    """Integrate density (1e19 m^-3) and etched depth (nm) from ignition."""
    def slope(t, state):
        n, depth = state[0] * 1e19, state[1] * 1e-9
        left = np.clip((thickest - depth) / (thickest - thinnest), 0, 1)
        return [(generation - (L + f * K_full * left) * n) / volume / 1e19,
                rate_per_density * n * 1e9]

    def first_clear(t, state):
        return state[1] - thinnest * 1e9

    def last_clear(t, state):
        return state[1] - thickest * 1e9

    slow_rate = rate_per_density * generation / (L + K_full)
    run = solve_ivp(slope, (0, 1.3 * thickest / slow_rate), [0.0, 0.0],
                    method='LSODA', max_step=0.05, rtol=1e-8, atol=1e-9,
                    events=(first_clear, last_clear))
    assert run.success
    start, stop = run.t_events[0][0], run.t_events[1][0]
    return run.y_events[0][0][0] * 1e19, run.y[0, -1] * 1e19, start, stop


clearing = {}
for f in (1.0, 0.1):
    n_first, n_last, start, stop = clearing_run(f)
    assert abs((n_last / n_first - 1) / (f * K_full / L) - 1) < 5e-3
    rate_b = rate_per_density * generation / (L + f * K_full)
    rate_a = rate_per_density * generation / L
    predicted = (thickest - thinnest) / 2 * (1 / rate_b + 1 / rate_a)
    assert abs((stop - start) / predicted - 1) < 5e-3
    clearing[f] = (start, stop - start)

relax_time = volume / L
n_start = generation / (L + K_full)
sudden = solve_ivp(lambda t, y: (generation / 1e19 - L * y) / volume,
                   (0, 12 * relax_time), [n_start / 1e19], rtol=1e-9,
                   atol=1e-12, dense_output=True)
plateau = sudden.y[0, -1]
gap_left = ((plateau - sudden.sol(relax_time)[0])
            / (plateau - n_start / 1e19))
assert abs(gap_left - np.exp(-1)) < 1e-4

# ---- detection limit from a formula, tested on simulated noisy readings ----
noise, readings, sigmas = 0.01, 20, 3.0
f_min = sigmas * noise * np.sqrt(2 / readings) * L / K_full
rng = np.random.default_rng(7)
level_before = 1.0
level_after = (L + f_min * K_full) / L
trials = 20000
early = level_before + noise * rng.standard_normal((trials, readings))
late = level_after + noise * rng.standard_normal((trials, readings))
steps = late.mean(axis=1) - early.mean(axis=1)
simulated_sigmas = steps.mean() / steps.std()
assert abs(simulated_sigmas - sigmas) < 0.08

# ---- neglected effect: finite diffusion and kinetic wall correction ----
cleared_real, _ = diffusion_reactor(diffusivity, 0.0, kinetic=True)
diffusion_signal = {}
for f in fractions:
    filmed, _ = diffusion_reactor(diffusivity, f * film_prob, kinetic=True)
    diffusion_signal[f] = cleared_real / filmed - 1
coarse_clear, _ = diffusion_reactor(diffusivity, 0.0, 25, True)
coarse_film, _ = diffusion_reactor(diffusivity, film_prob, 25, True)
assert abs((coarse_clear / coarse_film - 1) / diffusion_signal[1.0] - 1) < 0.01
assert abs(10 * diffusion_signal[0.01] / diffusion_signal[0.1] - 1) < 0.03


# ---- neglected effect: products dilute H2 at controlled pressure ----
def controlled_pressure_density(f):
    """Solve H, H2, product densities and the valve-controlled pump speed."""
    K = f * K_full
    dissociation = generation / gas_density

    def balances(unknown):
        atom, molecule, product = unknown[:3] * gas_density
        speed = unknown[3] * pump
        made = dissociation * molecule
        return [(made - (K_wall + speed + K) * atom) / generation,
                (feed + K_wall * atom / 2 - made / 2 - speed * molecule) / feed,
                (3 / 8 * K * atom - speed * product) / generation,
                sum(unknown[:3]) - 1]
    answer = fsolve(balances, [0.04, 0.95, 0.01, 1.0], xtol=1e-12)
    assert max(abs(np.array(balances(answer)))) < 1e-9
    return answer[0] * gas_density


pressure_signal = {f: controlled_pressure_density(0.0)
                   / controlled_pressure_density(f) - 1 for f in (1.0, 0.1)}

# ---- neglected effect: H line emission excited directly from H2 ----
# (all gas other than H atoms is counted as H2, etch products included)
emission_ratio = 0.01             # light per H2 over light per H, rough


def emission(n):
    return n + emission_ratio * (gas_density - n)


n_after = generation / L
n_ten = generation / (L + 0.1 * K_full)
emission_signal = emission(n_after) / emission(n_ten) - 1

# ---- neglected effect: three-body recombination in the gas ----
three_body = 1e-44                # m^6/s, rough
gas_loss_share = 2 * three_body * n_after * gas_density * volume / L


def show(label, value, unit=''):
    print(f"{label}: {value} {unit}".rstrip())


show("Gas temperature", f"{temperature:.0f}", "K")
show("Pressure", f"{pressure / const.torr * 1e3:.0f}", "mTorr")
show("H2 feed", f"{flow_sccm:.0f}", "sccm")
show("Chamber radius", f"{chamber_radius * 100:.0f}", "cm")
show("Chamber height", f"{chamber_height * 100:.0f}", "cm")
show("Wafer diameter", f"{wafer_radius * 2000:.0f}", "mm")
show("Wall loss probability", wall_prob)
show("Film loss probability", film_prob)
show("H generation", f"{generation:.1e}", "atoms/s")
show("SnO2 formula density", f"{formula_density * 1e-6:.1e}", "cm^-3")
show("Gas density", f"{gas_density * 1e-6:.3e}", "cm^-3")
show("Mean H speed", f"{mean_speed:.0f}", "m/s")
show("Reactor volume", f"{volume * 1e3:.2f}", "L")
show("Wafer area", f"{wafer_area * 1e4:.1f}", "cm^2")
show("Wall area without wafer", f"{wall_area * 1e4:.0f}", "cm^2")
show("Wall conductance", f"{K_wall * 1e3:.1f}", "L/s")
show("Pump speed", f"{pump * 1e3:.1f}", "L/s")
show("Other-loss conductance L", f"{L * 1e3:.1f}", "L/s")
show("Full-wafer film conductance", f"{K_full * 1e3:.1f}", "L/s")
show("H density after clearing", f"{n_after * 1e-6:.3e}", "cm^-3")
for f in fractions:
    n_before = generation / (L + f * K_full)
    rate = rate_per_density * n_before * 1e9 * 60
    tag = f"Open {100 * f:.0f}%"
    show(tag + " H density before", f"{n_before * 1e-6:.3e}", "cm^-3")
    show(tag + " etch rate before", f"{rate:.1f}", "nm/min")
    show(tag + " signal R", f"{100 * f * K_full / L:.3f}", "%")
    show(tag + " signal with diffusion",
         f"{100 * diffusion_signal[f]:.3f}", "%")
show("Relaxation time V/L", f"{relax_time * 1e3:.2f}", "ms")
show("Film thickness", f"{film_thickness * 1e9:.0f}", "nm")
show("Thickness spread, plus or minus", f"{spread * 100:.0f}", "%")
for f in (1.0, 0.1):
    show(f"Open {100 * f:.0f}% first clearing", f"{clearing[f][0]:.2f}", "s")
    show(f"Open {100 * f:.0f}% clearing lasts", f"{clearing[f][1]:.2f}", "s")
show("Noise per reading", f"{100 * noise:.0f}", "%")
show("Readings averaged on each side", readings)
show("Smallest open area at 3 sigma", f"{100 * f_min:.2f}", "%")
show("Simulated step over its noise", f"{simulated_sigmas:.2f}")
show("H diffusivity", f"{diffusivity:.2f}", "m^2/s")
for f in (1.0, 0.1):
    tag = f"Open {100 * f:.0f}%"
    show(tag + " signal, recombining oxide",
         f"{100 * recombining_signal(f):.3f}", "%")
    show(tag + " signal, gas dilution",
         f"{100 * pressure_signal[f]:.3f}", "%")
show("H2 to H emission ratio", emission_ratio)
show("Open 10% signal, H2 background", f"{100 * emission_signal:.3f}", "%")
show("Three-body coefficient", f"{three_body * 1e12:.0e}", "cm^6/s")
show("Three-body loss over other losses", f"{gas_loss_share:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Gas temperature: 400 K
Pressure: 20 mTorr
H2 feed: 500 sccm
Chamber radius: 25 cm
Chamber height: 15 cm
Wafer diameter: 300 mm
Wall loss probability: 0.005
Film loss probability: 0.02
H generation: 5.0e+19 atoms/s
SnO2 formula density: 2.8e+22 cm^-3
Gas density: 4.828e+14 cm^-3
Mean H speed: 2899 m/s
Reactor volume: 29.45 L
Wafer area: 706.9 cm^2
Wall area without wafer: 5576 cm^2
Wall conductance: 2020.4 L/s
Pump speed: 463.7 L/s
Other-loss conductance L: 2484.2 L/s
Full-wafer film conductance: 1024.4 L/s
H density after clearing: 2.013e+13 cm^-3
Open 100% H density before: 1.425e+13 cm^-3
Open 100% etch rate before: 55.3 nm/min
Open 100% signal R: 41.239 %
Open 100% signal with diffusion: 41.146 %
Open 10% H density before: 1.933e+13 cm^-3
Open 10% etch rate before: 75.0 nm/min
Open 10% signal R: 4.124 %
Open 10% signal with diffusion: 4.334 %
Open 1% H density before: 2.004e+13 cm^-3
Open 1% etch rate before: 77.8 nm/min
Open 1% signal R: 0.412 %
Open 1% signal with diffusion: 0.436 %
Relaxation time V/L: 11.86 ms
Film thickness: 50 nm
Thickness spread, plus or minus: 5 %
Open 100% first clearing: 51.53 s
Open 100% clearing lasts: 4.63 s
Open 10% first clearing: 37.99 s
Open 10% clearing lasts: 3.92 s
Noise per reading: 1 %
Readings averaged on each side: 20
Smallest open area at 3 sigma: 2.30 %
Simulated step over its noise: 3.00
H diffusivity: 11.03 m^2/s
Open 100% signal, recombining oxide: 28.039 %
Open 100% signal, gas dilution: 42.478 %
Open 10% signal, recombining oxide: 2.804 %
Open 10% signal, gas dilution: 4.235 %
H2 to H emission ratio: 0.01
Open 10% signal, H2 background: 3.293 %
Three-body coefficient: 1e-32 cm^6/s
Three-body loss over other losses: 2.3e-06
ALL CHECKS PASSED
```
